**Square-root stress growth at a blocked line end**

For Korhonen's equation on a semi-infinite line with uniform initial stress σ₀, the blocked-end stress obeys σ(0,t) − σ₀ = 2G√(κt/π). Here σ is hydrostatic stress (tension positive), t is time, κ is the stress diffusivity, and G is the electron-wind force per atom divided by the atomic volume. The program asserts symbolically that the derived profile satisfies the differential equation and the zero-flux condition. It also compares the end stress, profile, flux and growth exponent with a finite-volume solution, and the area under the profile with κGt. Further assertions cover the threshold time at two current densities, the first reflection in a finite line, and saturation at GL/2, where L is the line length. For the model parameters, the end increment is 95.3 MPa after 1 h and 190.7 MPa after 4 h, with a numerical growth exponent of 0.49999. When diffusivity rises exponentially with tension, the ratio of these increments becomes 2.02 instead of 2, which shows that the square-root law then holds only approximately.

## Numerical verification

```python
"""Stress at the blocked cathode end of a semi-infinite interconnect line.

Korhonen's equation: d(sigma)/dt = d/dx [kappa (d(sigma)/dx + G)].
Result under test, for a uniform initial stress sigma0 and zero flux at x=0:
  sigma-sigma0 = G [2 sqrt(kappa t/pi) exp(-x^2/(4 kappa t))
                    - x erfc(x/(2 sqrt(kappa t)))],
so the end-stress increment is 2 G sqrt(kappa t/pi).
sigma: hydrostatic stress, tension positive; x: distance from blocked end;
t: time; kappa: stress diffusivity; G: electron-wind force / atomic volume.
The numerical side integrates the conservation law by finite volumes.
Working units after the inputs: micrometre, hour, MPa.
"""
import numpy as np
import sympy as sp
from scipy.constants import e, k
from scipy.integrate import quad, solve_ivp
from scipy.special import erf, erfc

# Round model parameters in SI units
temperature = 600.0
atomic_volume = 1.0e-29
modulus = 1.0e11
diffusivity = 1.0e-16
charge_number = 2.0
resistivity = 4.0e-8
current_density = 1.0e10
initial_stress = 50.0       # MPa
threshold_stress = 200.0    # MPa

kappa_si = diffusivity * modulus * atomic_volume / (k * temperature)
wind_force = charge_number * e * resistivity * current_density
gradient_si = wind_force / atomic_volume
kappa = kappa_si * 1e12 * 3600.0
G = gradient_si * 1e-12
stress_sensitivity = atomic_volume * 1e6 / (k * temperature)  # per MPa


def profile(x, t):
    """Derived stress increment in MPa."""
    width = np.sqrt(kappa * t)
    return G * (2 * width / np.sqrt(np.pi) * np.exp(-x**2 / (4 * width**2))
                - x * erfc(x / (2 * width)))


def end_increment(t):
    """Derived square-root law in MPa."""
    return 2 * G * np.sqrt(kappa * t / np.pi)


def integrate_line(times, drive, length, cells, far_blocked=False, alpha=0.0):
    """Finite-volume stress increments; alpha is d(ln D)/d(sigma)."""
    dx = length / cells

    def rate(_, stress):
        flux = np.zeros(cells + 1)
        face_stress = 0.5 * (stress[1:] + stress[:-1])
        flux[1:-1] = (kappa * np.exp(alpha * face_stress)
                      * (np.diff(stress) / dx + drive))
        flux[-1] = 0.0 if far_blocked else kappa * drive
        return np.diff(flux) / dx

    run = solve_ivp(rate, (0.0, times[-1]), np.zeros(cells), method="LSODA",
                    t_eval=times, rtol=1e-8, atol=1e-7, lband=1, uband=1)
    assert run.success
    # The blocked end has slope -drive; extrapolate over half a cell.
    end = run.y[0] + drive * dx / 2
    return end, run.y, dx


# Symbolic test of the differential equation and the blocked boundary
xs, ts, ks, gs = sp.symbols("x t kappa G", positive=True)
formula = gs * (2 * sp.sqrt(ks * ts / sp.pi) * sp.exp(-xs**2 / (4 * ks * ts))
                - xs * sp.erfc(xs / (2 * sp.sqrt(ks * ts))))
residual = sp.diff(formula, ts) - ks * sp.diff(formula, xs, 2)
assert sp.simplify(residual) == 0
assert sp.simplify(sp.diff(formula, xs).subs(xs, 0) + gs) == 0

# Semi-infinite line: end stress, growth exponent, full profile and flux
times = np.array([0.25, 1.0, 4.0])
end_num, fields, dx = integrate_line(times, G, 120.0, 1000)
assert np.allclose(end_num, end_increment(times), rtol=1e-3)
exponent = np.log(end_num[2] / end_num[1]) / np.log(times[2] / times[1])
assert abs(exponent - 0.5) < 1e-3
centres = (np.arange(1000) + 0.5) * dx
profile_error = np.max(np.abs(fields[:, 1] - profile(centres, 1.0)))
assert profile_error < 0.05
faces = np.arange(1, 1000) * dx
reduced_flux = np.diff(fields[:, 1]) / dx + G
flux_formula = G * erf(faces / (2 * np.sqrt(kappa)))
flux_error = np.max(np.abs(reduced_flux - flux_formula)) / G
assert flux_error < 2e-3

# Area under the derived profile against the supply of stress by the flux
area = quad(lambda x: profile(x, 1.0), 0.0, 100.0, epsabs=1e-8)[0]
assert np.isclose(area, kappa * G, rtol=1e-6)

# Threshold time, and the inverse-square current law
needed = threshold_stress - initial_stress
threshold_time = np.pi / (4 * kappa) * (needed / G)**2
single_end = integrate_line(np.array([threshold_time]), G, 120.0, 1000)[0][0]
double_end = integrate_line(np.array([threshold_time / 4]), 2 * G,
                            120.0, 1000)[0][0]
assert np.isclose(single_end, needed, rtol=1e-3)
assert np.isclose(double_end, needed, rtol=1e-3)

# Finite line blocked at both ends: first reflection and saturation
length = 40.0
fractions = np.array([0.05, 0.10, 2.0])
finite_times = fractions * length**2 / kappa
finite_end = integrate_line(finite_times, G, length, 400, far_blocked=True)[0]
shortfall_num = 1 - finite_end[:2] / end_increment(finite_times[:2])
z = 1 / (2 * np.sqrt(fractions[:2]))
ierfc = np.exp(-z**2) / np.sqrt(np.pi) - z * erfc(z)
shortfall_formula = 2 * np.sqrt(np.pi) * ierfc
assert np.allclose(shortfall_num, shortfall_formula, rtol=0, atol=2e-4)
saturation = G * length / 2
assert np.isclose(finite_end[2], saturation, rtol=1e-4)

# Diffusivity that rises with tension: departure from the square-root law
varied_end = integrate_line(times, G, 120.0, 1000,
                            alpha=stress_sensitivity)[0]
constant_ratio = end_num[2] / end_num[1]
varied_ratio = varied_end[2] / varied_end[1]
assert np.all(varied_end > end_num)
assert varied_ratio > 2.005

print(f"Temperature: {temperature:.0f} K")
print(f"Atomic volume: {atomic_volume:.2e} m^3")
print(f"Effective modulus: {modulus:.2e} Pa")
print(f"Atomic diffusivity: {diffusivity:.2e} m^2/s")
print(f"Effective charge number, magnitude: {charge_number:.1f}")
print(f"Resistivity: {resistivity:.2e} ohm m")
print(f"Current density: {current_density:.2e} A/m^2")
print(f"Initial stress: {initial_stress:.1f} MPa")
print(f"Thermal energy kT: {k * temperature:.4e} J")
print(f"Wind force per atom: {wind_force:.4e} N")
print(f"Stress diffusivity: {kappa_si:.4e} m^2/s")
print(f"Stress diffusivity, converted: {kappa:.3f} um^2/h")
print(f"Driving gradient G: {gradient_si:.4e} Pa/m")
print(f"Driving gradient G, converted: {G:.3f} MPa/um")
print(f"Diffusion length sqrt(kappa t) at 1 h: {np.sqrt(kappa):.3f} um")
for t, numerical in zip(times, end_num):
    print(f"End increment at {t:.2f} h, formula: {end_increment(t):.2f} MPa")
    print(f"End increment at {t:.2f} h, numerical: {numerical:.2f} MPa")
print(f"Total end stress at 1 h: {initial_stress + end_increment(1):.2f} MPa")
print(f"Total end stress at 4 h: {initial_stress + end_increment(4):.2f} MPa")
print(f"Numerical growth exponent, 1 to 4 h: {exponent:.5f}")
for x in (5.0, 10.0, 20.0):
    print(f"Increment at 1 h, x = {x:.0f} um: {profile(x, 1.0):.3f} MPa")
print(f"Largest profile difference at 1 h: {profile_error:.2e} MPa")
print(f"Largest flux difference at 1 h, relative to G: {flux_error:.2e}")
print(f"Area under increment at 1 h, quadrature: {area:.3f} MPa um")
print(f"kappa G t at 1 h: {kappa * G:.3f} MPa um")
print(f"Chosen threshold stress: {threshold_stress:.1f} MPa")
print(f"Time to threshold: {threshold_time:.4f} h")
print(f"Time to threshold, converted: {threshold_time * 3600:.0f} s")
print(f"Numerical increment at that time: {single_end:.2f} MPa")
print(f"Time to threshold at doubled current: {threshold_time / 4:.4f} h")
print(f"Numerical increment, doubled current: {double_end:.2f} MPa")
print(f"Finite line length: {length:.1f} um")
for i in range(2):
    print(f"Time at kappa t/L^2 = {fractions[i]:.2f}: {finite_times[i]:.3f} h")
    print(f"  Shortfall, formula: {100 * shortfall_formula[i]:.3f} %")
    print(f"  Shortfall, numerical: {100 * shortfall_num[i]:.3f} %")
print(f"Saturation increment GL/2: {saturation:.2f} MPa")
print(f"Numerical late-time increment: {finite_end[2]:.2f} MPa")
print(f"Omega/(kT): {stress_sensitivity:.4e} per MPa")
print(f"Stress-dependent D, end increment at 1 h: {varied_end[1]:.2f} MPa")
print(f"Stress-dependent D, end increment at 4 h: {varied_end[2]:.2f} MPa")
print(f"Increment ratio 4 h / 1 h, constant D: {constant_ratio:.4f}")
print(f"Increment ratio 4 h / 1 h, stress-dependent D: {varied_ratio:.4f}")
print("finished without a failed check")
```

Printed output:

```
Temperature: 600 K
Atomic volume: 1.00e-29 m^3
Effective modulus: 1.00e+11 Pa
Atomic diffusivity: 1.00e-16 m^2/s
Effective charge number, magnitude: 2.0
Resistivity: 4.00e-08 ohm m
Current density: 1.00e+10 A/m^2
Initial stress: 50.0 MPa
Thermal energy kT: 8.2839e-21 J
Wind force per atom: 1.2817e-16 N
Stress diffusivity: 1.2072e-14 m^2/s
Stress diffusivity, converted: 43.458 um^2/h
Driving gradient G: 1.2817e+13 Pa/m
Driving gradient G, converted: 12.817 MPa/um
Diffusion length sqrt(kappa t) at 1 h: 6.592 um
End increment at 0.25 h, formula: 47.67 MPa
End increment at 0.25 h, numerical: 47.68 MPa
End increment at 1.00 h, formula: 95.34 MPa
End increment at 1.00 h, numerical: 95.35 MPa
End increment at 4.00 h, formula: 190.69 MPa
End increment at 4.00 h, numerical: 190.69 MPa
Total end stress at 1 h: 145.34 MPa
Total end stress at 4 h: 240.69 MPa
Numerical growth exponent, 1 to 4 h: 0.49999
Increment at 1 h, x = 5 um: 44.649 MPa
Increment at 1 h, x = 10 um: 17.306 MPa
Increment at 1 h, x = 20 um: 1.363 MPa
Largest profile difference at 1 h: 4.84e-04 MPa
Largest flux difference at 1 h, relative to G: 4.50e-06
Area under increment at 1 h, quadrature: 557.017 MPa um
kappa G t at 1 h: 557.017 MPa um
Chosen threshold stress: 200.0 MPa
Time to threshold: 2.4752 h
Time to threshold, converted: 8911 s
Numerical increment at that time: 150.00 MPa
Time to threshold at doubled current: 0.6188 h
Numerical increment, doubled current: 150.01 MPa
Finite line length: 40.0 um
Time at kappa t/L^2 = 0.05: 1.841 h
  Shortfall, formula: 0.107 %
  Shortfall, numerical: 0.106 %
Time at kappa t/L^2 = 0.10: 3.682 h
  Shortfall, formula: 2.210 %
  Shortfall, numerical: 2.209 %
Saturation increment GL/2: 256.35 MPa
Numerical late-time increment: 256.35 MPa
Omega/(kT): 1.2072e-03 per MPa
Stress-dependent D, end increment at 1 h: 96.31 MPa
Stress-dependent D, end increment at 4 h: 194.53 MPa
Increment ratio 4 h / 1 h, constant D: 2.0000
Increment ratio 4 h / 1 h, stress-dependent D: 2.0198
finished without a failed check
```
